# Ring-to-ring solution for the free-molecular beam of a conical crucible: verification in Python

```python
"""Free-molecular beam of a conical crucible from ring-to-ring exchange areas.

Result under test: with G(k,l) the exchange area of two coaxial disc sections
and H its mixed second difference, the wall impingement w (in units of the
charge's emitted flux J0) solves H w = b, b being the ring-to-charge exchange.
The solution gives the transmission W, the far-field beam and the plate flux.
Row sums and w = 1 for two equal end sources are checked with exchange areas
integrated from the cosine law, where they are not built in. Reciprocity is
built into the symmetric wall kernel, so it is tested by shooting rays both
ways between two rings.

R0, R1, L: charge radius, mouth radius, length (mm); SLOPE = (R1-R0)/L;
STRETCH = slant length per unit height; z = height above the charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

R0, R1, L, PLATE = 6.0, 12.0, 40.0, 200.0
SLOPE = (R1 - R0) / L
STRETCH = np.sqrt(1 + SLOPE**2)
RINGS, COARSE = 160, 8
rng = np.random.default_rng(12345)


def disc_exchange(ra, rb, h):
    total = ra**2 + rb**2 + h**2
    root = np.sqrt(((ra - rb)**2 + h**2) * ((ra + rb)**2 + h**2))
    return 2 * np.pi * ra**2 * rb**2 / (total + root)


def ring_system(r_low, r_high, length, count, distortion=0.0):
    """Sections, H, charge and mouth exchanges; distortion spoils G."""
    z = np.linspace(0, length, count + 1)
    r = r_low + (r_high - r_low) * z / length
    h = abs(z[:, None] - z[None, :])
    h = h * (1 + distortion * h / length)
    G = disc_exchange(r[:, None], r[None, :], h)
    H = np.diff(np.diff(G, axis=0), axis=1)
    return z, r, G, H, -np.diff(G[0]), np.diff(G[-1])


def solve_crucible(r_low, r_high, length, count, distortion=0.0):
    z, r, G, H, b, m = ring_system(r_low, r_high, length, count, distortion)
    w = np.linalg.solve(H, b)
    return z, r, w, (G[0, -1] + w @ m) / (np.pi * r_low**2)


def seen(sections, w):
    """Charge (brightness 1) plus rings (brightness w) seen through sections."""
    return sections[..., 0] + np.diff(sections, axis=-1) @ w


def overlap(ra, rb, d):
    """Common area of two circles whose centres are d apart."""
    d = np.maximum(d, 1e-12)
    ca = np.clip((d**2 + ra**2 - rb**2) / (2 * d * ra), -1, 1)
    cb = np.clip((d**2 + rb**2 - ra**2) / (2 * d * rb), -1, 1)
    prod = (ra + rb - d) * (d + rb - ra) * (d - rb + ra) * (d + ra + rb)
    return (ra**2 * np.arccos(ca) + rb**2 * np.arccos(cb)
            - 0.5 * np.sqrt(np.maximum(prod, 0)))


def far_intensity(theta, z, r, w):
    """Molecules per second and steradian, divided by J0 (mm^2/sr)."""
    theta = np.asarray(theta, float)
    shift = (z[-1] - z) * np.tan(theta)[..., None]
    return np.cos(theta) / np.pi * seen(overlap(r[-1], r, shift), w)


def axis_plate(z, r, w, distance):
    sin2 = r**2 / (r**2 + (distance + z[-1] - z)**2)
    return seen(sin2, w)


def axis_density(height, z, r, w):
    """Gas density on the axis over the equilibrium density at the charge."""
    dz = z - height
    return seen(0.5 * (1 + dz / np.sqrt(dz**2 + r**2)), w)


def emit(az, n_rad, n_ax):
    """Cosine-law directions about a normal with radial and axial parts."""
    u, psi = rng.random(az.size), 2 * np.pi * rng.random(az.size)
    cn, side, slant = np.sqrt(1 - u), np.sqrt(u) * np.cos(psi), np.sqrt(u) * np.sin(psi)
    rad, ax = cn * n_rad - slant * n_ax, cn * n_ax + slant * n_rad
    return np.array([rad * np.cos(az) - side * np.sin(az),
                     rad * np.sin(az) + side * np.cos(az), ax])


def flight(p, d):
    """End of a straight flight: 1 mouth, -1 charge, 0 wall; and wall point."""
    up = d[2] > 0
    s = (np.where(up, L, 0.0) - p[2]) / d[2]
    inside = np.hypot(p[0] + s * d[0], p[1] + s * d[1]) < np.where(up, R1, R0)
    end = np.where(inside, np.where(up, 1, -1), 0)
    rad = R0 + SLOPE * p[2]
    A = d[0]**2 + d[1]**2 - (SLOPE * d[2])**2
    B = p[0] * d[0] + p[1] * d[1] - rad * SLOPE * d[2]
    C = p[0]**2 + p[1]**2 - rad**2
    root = np.sqrt(np.maximum(B * B - A * C, 0))
    with np.errstate(all="ignore"):
        s = np.where(B > 0, -C / (B + root), (root - B) / A)
    q = p + s * d
    q[2] = np.clip(q[2], 0, L)
    q[:2] *= (R0 + SLOPE * q[2]) / np.hypot(q[0], q[1])
    return end, q


def simulate(count, lip_start=np.inf):
    """Test particles from the charge; wall above lip_start keeps them."""
    az, rad = 2 * np.pi * rng.random(count), R0 * np.sqrt(rng.random(count))
    p = np.array([rad * np.cos(az), rad * np.sin(az), np.zeros(count)])
    d = emit(az, 0.0, 1.0)
    hits, cosines = np.zeros(COARSE), []
    while p.shape[1]:
        end, q = flight(p, d)
        cosines.append(d[2][end == 1])
        p = q[:, end == 0]
        hits += np.histogram(p[2], np.linspace(0, L, COARSE + 1))[0]
        p = p[:, p[2] < lip_start]
        d = emit(np.arctan2(p[1], p[0]), -1 / STRETCH, SLOPE / STRETCH)
    return hits / count, np.concatenate(cosines)


def plate_flux(x, distance, w, n=400):
    """Flux over J0 at plate offset x, by tracing rays back into the cone."""
    rad = R1 * np.sqrt((np.arange(n) + 0.5) / n)
    az = 2 * np.pi * (np.arange(n) + 0.5) / n
    mx, my = (rad[:, None] * np.cos(az)).ravel(), (rad[:, None] * np.sin(az)).ravel()
    ray = np.array([mx - x, my, np.full(mx.size, -distance)])
    dist = np.sqrt((ray**2).sum(axis=0))
    end, q = flight(np.array([mx, my, np.full(mx.size, L)]), ray / dist)
    ring = np.clip((q[2] / L * w.size).astype(int), 0, w.size - 1)
    bright = np.where(end == -1, 1.0, w[ring])
    return R1**2 * np.mean(bright * (distance / dist)**2 / dist**2)


# --- disc exchange against the angular overlap integral
G_ends = disc_exchange(R0, R1, L)
G_quad = quad(lambda a: 2 * np.sin(a) * np.cos(a) * overlap(R1, R0, L * np.tan(a)),
              0, np.arctan((R0 + R1) / L), points=[np.arctan((R1 - R0) / L)])[0]
assert abs(G_quad / G_ends - 1) < 1e-6


# --- wall kernel (exchange area per dz dz') against explicit vectors
def wall_kernel(za, zb):
    a = STRETCH**2 * (za - zb)**2 / (2 * (R0 + SLOPE * za) * (R0 + SLOPE * zb))
    return np.pi * (1 - np.sqrt(a) * (a + 3) / (a + 2)**1.5)


za, zb = 8.0, 20.0
ra, rb = R0 + SLOPE * za, R0 + SLOPE * zb
phi = 2 * np.pi * np.arange(2000) / 2000
gap = np.array([rb * np.cos(phi) - ra, rb * np.sin(phi), 0 * phi + zb - za])
na = np.array([-1, 0, SLOPE]) / STRETCH
nb = np.array([-np.cos(phi), -np.sin(phi), 0 * phi + SLOPE]) / STRETCH
d2 = (gap**2).sum(axis=0)
direct = (na @ gap) * (-(nb * gap).sum(axis=0)) / (np.pi * d2**2)
direct = direct.mean() * 2 * np.pi * rb * STRETCH * 2 * np.pi * ra * STRETCH
assert abs(direct / wall_kernel(za, zb) - 1) < 1e-8

# --- all coarse exchanges by quadrature of the cosine law
zc, rc, Gc, Hc, bc, mc = ring_system(R0, R1, L, COARSE)
ring_area = np.pi * (rc[1:] + rc[:-1]) * np.diff(zc) * STRETCH
E_disc = np.diag(ring_area) - Hc
node, weight = np.polynomial.legendre.leggauss(12)
node, weight = (node + 1) / 2, weight / 2
step = L / COARSE
E_quad = np.zeros((COARSE, COARSE))
for i in range(COARSE):
    for j in range(COARSE):
        if i == j:  # triangle map removes the cusp at equal heights
            top = zc[i] + step * node[:, None]
            low = zc[i] + step * node[:, None] * node[None, :]
            f = 2 * wall_kernel(top, low) * node[:, None]
        else:
            f = wall_kernel(zc[i] + step * node[:, None], zc[j] + step * node[None, :])
        E_quad[i, j] = step**2 * weight @ f @ weight
xg, wg = np.polynomial.legendre.leggauss(80)
xg, wg = (xg + 1) / 2, wg / 2


def ring_to_disc(i, disc_radius, disc_z):
    rho = disc_radius * (1 - xg**4)[:, None]
    az = np.pi * (xg**4)[None, :]
    w_rho, w_az = wg * 4 * xg**3 * disc_radius, wg * 4 * xg**3 * np.pi
    total = 0.0
    for u, wu in zip(node, weight):
        z = zc[i] + step * u
        r = R0 + SLOPE * z
        dist2 = r**2 + rho**2 - 2 * r * rho * np.cos(az) + (disc_z - z)**2
        cos_wall = (r - rho * np.cos(az) + SLOPE * (disc_z - z)) / STRETCH
        f = 2 * cos_wall * abs(disc_z - z) / (np.pi * dist2**2) * rho
        total += wu * step * 2 * np.pi * r * STRETCH * (w_rho @ f @ w_az)
    return total


b_quad = np.array([ring_to_disc(i, R0, 0.0) for i in range(COARSE)])
m_quad = np.array([ring_to_disc(i, R1, L) for i in range(COARSE)])
exchange_error = max(abs(E_quad - E_disc).max(), abs(b_quad - bc).max(),
                     abs(m_quad - mc).max()) / ring_area.min()
row_error = abs((E_quad.sum(axis=1) + b_quad + m_quad) / ring_area - 1).max()
closed = np.linalg.solve(np.diag(ring_area) - E_quad, b_quad + m_quad)
closed_error = abs(closed - 1).max()
assert exchange_error < 1e-5 and row_error < 1e-5 and closed_error < 1e-4


# --- reciprocity by shooting rays from each of two rings to the other
def shoot(i, j, count=300000):
    r = np.sqrt(rc[i]**2 + (rc[i + 1]**2 - rc[i]**2) * rng.random(count))
    az = 2 * np.pi * rng.random(count)
    p = np.array([r * np.cos(az), r * np.sin(az), (r - R0) / SLOPE])
    end, q = flight(p, emit(az, -1 / STRETCH, SLOPE / STRETCH))
    f = np.mean((end == 0) & (q[2] >= zc[j]) & (q[2] < zc[j + 1]))
    return f, np.sqrt(f * (1 - f) / count)


F_up, s_up = shoot(1, 5)
F_down, s_down = shoot(5, 1)
X_up, X_down = ring_area[1] * F_up, ring_area[5] * F_down
e_up, e_down = ring_area[1] * s_up, ring_area[5] * s_down
assert abs(X_up - X_down) < 5 * np.hypot(e_up, e_down)
assert abs(X_up - E_disc[1, 5]) < 5 * e_up and abs(X_down - E_disc[1, 5]) < 5 * e_down

# --- main solution, mesh convergence, one-ring case
z, r, w, W = solve_crucible(R0, R1, L, RINGS)
W40, W80 = (solve_crucible(R0, R1, L, n)[3] for n in (40, 80))
order_ratio = (W40 - W80) / (W80 - W)
assert 3 < order_ratio < 5
one = solve_crucible(R0, R1, L, 1)
w80 = solve_crucible(R0, R1, L, 80)
I0 = float(far_intensity(0.0, z, r, w))
I0_shift = I0 - float(far_intensity(0.0, *w80[:3]))

# --- a wrong disc function passes the three checks but spoils W
_, _, Gx, Hx, bx, mx_ = ring_system(R0, R1, L, RINGS, 0.3)
wrong_closed = abs(np.linalg.solve(Hx, bx + mx_) - 1).max()
wrong_W = solve_crucible(R0, R1, L, RINGS, 0.3)[3]
assert abs(Hx - Hx.T).max() < 1e-9 and wrong_closed < 1e-8
assert abs(Hx.sum(axis=1) - bx - mx_).max() < 1e-9
assert abs(wrong_W / W - 1) > 0.01

# --- beam: hemisphere integral, test particles, ray-traced plate
edges = np.radians([0, 10, 20, 30, 45, 60, 90])
gx, gw = np.polynomial.legendre.leggauss(80)
bins = []
for lo, hi in zip(edges[:-1], edges[1:]):
    th = lo + (hi - lo) * (gx + 1) / 2
    f = 2 * np.pi * np.sin(th) * far_intensity(th, z, r, w)
    bins.append((hi - lo) / 2 * gw @ f / (np.pi * R0**2))
bins = np.array(bins)
assert abs(bins.sum() / W - 1) < 1e-4
count = 300000
hits, cosines = simulate(count)
W_mc = cosines.size / count
W_sigma = np.sqrt(W * (1 - W) / count)
assert abs(W_mc - W) < 5 * W_sigma
mc_bins = np.histogram(np.arccos(np.clip(cosines, -1, 1)), edges)[0] / count
bin_dev = (abs(mc_bins - bins) / np.sqrt(bins * (1 - bins) / count)).max()
assert bin_dev < 5
fine_area = np.pi * (r[1:] + r[:-1]) * np.diff(z) * STRETCH
expected = (w * fine_area).reshape(COARSE, -1).sum(axis=1) / (np.pi * R0**2)
hit_dev = abs(hits / expected - 1).max()
assert hit_dev < 0.03
far, tilt = 1e6, np.radians(15)
traced = plate_flux(far * np.tan(tilt), far, w) * far**2 / np.cos(tilt)**3
assert abs(traced / float(far_intensity(tilt, z, r, w)) - 1) < 3e-3
axis = axis_plate(z, r, w, PLATE)
p0, p25, p50 = (plate_flux(x, PLATE, w) for x in (0.0, 25.0, 50.0))
assert abs(p0 / axis - 1) < 3e-3
assert abs(4 * axis_density(L + 1e5, z, r, w) * 1e10 / I0 - 1) < 2e-3
half_angle = brentq(lambda a: float(far_intensity(a, z, r, w)) - I0 / 2, 0.01, 1.5)

# --- cold lip: the top 5 mm condenses everything that strikes it
lip = L - 5.0
_, _, G, H, b, m = ring_system(R0, R1, L, RINGS)
warm = 0.5 * (z[1:] + z[:-1]) < lip
w_cold = np.zeros(RINGS)
w_cold[warm] = np.linalg.solve(H[np.ix_(warm, warm)], b[warm])
W_cold = (G[0, -1] + w_cold @ m) / (np.pi * R0**2)
W_cold_mc = simulate(count, lip)[1].size / count
assert abs(W_cold_mc - W_cold) < 5 * np.sqrt(W_cold * (1 - W_cold) / count)

# --- LiF source, rough typical parameters
temperature, p_torr, mass_u, density, dipole_D = 950.0, 1e-4, 25.94, 2640.0, 6.3
mass, kT = mass_u * const.atomic_mass, const.k * temperature
pressure = p_torr * const.torr
J0 = pressure / np.sqrt(2 * np.pi * mass * kT)
flow = W * J0 * np.pi * (R0 * 1e-3)**2
rate = axis * J0 * mass / density * 1e9
dipole = dipole_D * 1e-21 / const.c
radius = (dipole**2 / (4 * np.pi * const.epsilon_0 * kT))**(1 / 3)
free_path = kT / (np.sqrt(2) * np.pi * radius**2 * pressure) * 1e3
inner, outer = np.linspace(0, L, 801), np.linspace(L, L + PLATE, 2001)
tau_in, tau_out = (trapezoid([axis_density(h, z, r, w) for h in g], g) / free_path
                   for g in (inner, outer))
sunk = solve_crucible(R0 - 10 * SLOPE, R1, L + 10, 200)
sunk_axis = axis_plate(*sunk[:3], PLATE)

print(f"charge radius, mouth radius, length: {R0:.0f}, {R1:.0f}, {L:.0f} mm")
print(f"cone half-angle: {np.degrees(np.arctan(SLOPE)):.2f} deg")
print(f"charge-mouth exchange area G: {G_ends:.4f} mm^2")
print(f"same from angular overlap integral: {G_quad:.4f} mm^2")
print(f"one ring: w = {one[2][0]:.4f}, W = {one[3]:.4f}")
print(f"rings 2 and 6 of 8, exchange area: {E_disc[1, 5]:.3f} mm^2")
print(f"  rays 2 to 6: {X_up:.3f} +- {e_up:.3f} mm^2")
print(f"  rays 6 to 2: {X_down:.3f} +- {e_down:.3f} mm^2")
print(f"largest exchange error / smallest ring area: {exchange_error:.1e}")
print(f"quadrature matrix, row-sum error: {row_error:.1e}")
print(f"quadrature matrix, closed ends, max |w-1|: {closed_error:.1e}")
print(f"wrong disc function, closed ends, max |w-1|: {wrong_closed:.1e}")
print(f"wrong disc function, W: {wrong_W:.4f}")
print(f"W with 40, 80, 160 rings: {W40:.6f}, {W80:.6f}, {W:.6f}")
print(f"ratio of successive W shifts: {order_ratio:.2f}")
print(f"w in lowest, 80th, top ring of 160: {w[0]:.4f}, {w[79]:.4f}, {w[-1]:.4f}")
print(f"W from test particles: {W_mc:.4f} +- {W_sigma:.4f}")
print(f"largest wall-hit deviation, 8 bands: {100 * hit_dev:.2f} %")
print(f"largest angular-bin deviation: {bin_dev:.2f} sigma")
print(f"direct share of escaping flow: {100 * G_ends / (np.pi * R0**2 * W):.1f} %")
print(f"axial intensity I(0)/J0: {I0:.3f} mm^2/sr")
print(f"  shift from 80 to 160 rings: {I0_shift:.1e} mm^2/sr")
print(f"  direct share on axis: {100 * R0**2 / I0:.1f} %")
for deg in (10, 20, 30, 45, 60):
    rel = float(far_intensity(np.radians(deg), z, r, w)) / I0
    print(f"I({deg} deg)/I(0): {rel:.4f}; cosine: {np.cos(np.radians(deg)):.4f}")
print(f"half-intensity angle: {np.degrees(half_angle):.2f} deg")
print(f"share of escaping flow within 30 deg: {100 * bins[:3].sum() / W:.1f} %")
print(f"LiF: {temperature:.0f} K, {p_torr:.0e} Torr, {mass_u} u (rough p, T)")
print(f"LiF density {density / 1000:.2f} g/cm^3, dipole {dipole_D} D (rough)")
print(f"emitted flux J0: {J0 * 1e-4:.3e} /(cm^2 s)")
print(f"escaping flow: {flow:.3e} /s")
print(f"mass loss: {flow * mass * 3600 * 1e6:.3f} mg/h")
print(f"plate distance from mouth: {PLATE:.0f} mm")
print(f"axial deposition rate: {rate:.5f} nm/s")
print(f"time for 1 nm on axis: {1 / rate:.0f} s")
print(f"plate flux at 25, 50 mm / centre: {p25 / p0:.4f}, {p50 / p0:.4f}")
print(f"far-field law from mouth / true axial flux: {I0 / PLATE**2 / axis:.4f}")
print(f"dipolar collision radius: {radius * 1e9:.3f} nm")
print(f"mean free path at charge pressure: {free_path:.0f} mm")
print(f"collisions on axis, inside crucible: {tau_in:.4f}")
print(f"collisions on axis, mouth to plate: {tau_out:.4f}")
print(f"all-dimer vapour, LiF units / monomer case: {2 / np.sqrt(2):.3f}")
print(f"cold 5 mm lip: W = {W_cold:.4f}; particles: {W_cold_mc:.4f}")
print(f"cold lip, axial plate flux ratio: {axis_plate(z, r, w_cold, PLATE) / axis:.4f}")
print(f"charge sunk 10 mm: W = {sunk[3]:.4f}")
print(f"charge sunk 10 mm, axial plate flux ratio: {sunk_axis / axis:.4f}")
print("no test failed")
```

Output:

```
charge radius, mouth radius, length: 6, 12, 40 mm
cone half-angle: 8.53 deg
charge-mouth exchange area G: 9.1645 mm^2
same from angular overlap integral: 9.1645 mm^2
one ring: w = 0.1900, W = 0.8254
rings 2 and 6 of 8, exchange area: 6.211 mm^2
  rays 2 to 6: 6.121 +- 0.067 mm^2
  rays 6 to 2: 6.292 +- 0.081 mm^2
largest exchange error / smallest ring area: 5.4e-14
quadrature matrix, row-sum error: 3.0e-14
quadrature matrix, closed ends, max |w-1|: 4.1e-14
wrong disc function, closed ends, max |w-1|: 3.6e-15
wrong disc function, W: 0.5316
W with 40, 80, 160 rings: 0.558317, 0.557942, 0.557848
ratio of successive W shifts: 4.00
w in lowest, 80th, top ring of 160: 0.6899, 0.2107, 0.0508
W from test particles: 0.5577 +- 0.0009
largest wall-hit deviation, 8 bands: 0.94 %
largest angular-bin deviation: 1.78 sigma
direct share of escaping flow: 14.5 %
axial intensity I(0)/J0: 60.486 mm^2/sr
  shift from 80 to 160 rings: -1.0e-03 mm^2/sr
  direct share on axis: 59.5 %
I(10 deg)/I(0): 0.9584; cosine: 0.9848
I(20 deg)/I(0): 0.5689; cosine: 0.9397
I(30 deg)/I(0): 0.3242; cosine: 0.8660
I(45 deg)/I(0): 0.1802; cosine: 0.7071
I(60 deg)/I(0): 0.0971; cosine: 0.5000
half-intensity angle: 21.87 deg
share of escaping flow within 30 deg: 47.8 %
LiF: 950 K, 1e-04 Torr, 25.94 u (rough p, T)
LiF density 2.64 g/cm^3, dipole 6.3 D (rough)
emitted flux J0: 2.238e+16 /(cm^2 s)
escaping flow: 1.412e+16 /s
mass loss: 2.189 mg/h
plate distance from mouth: 200 mm
axial deposition rate: 0.00449 nm/s
time for 1 nm on axis: 223 s
plate flux at 25, 50 mm / centre: 0.9756, 0.8672
far-field law from mouth / true axial flux: 1.2309
dipolar collision radius: 0.671 nm
mean free path at charge pressure: 491 mm
collisions on axis, inside crucible: 0.0230
collisions on axis, mouth to plate: 0.0018
all-dimer vapour, LiF units / monomer case: 1.414
cold 5 mm lip: W = 0.4189; particles: 0.4208
cold lip, axial plate flux ratio: 0.9398
charge sunk 10 mm: W = 0.5306
charge sunk 10 mm, axial plate flux ratio: 0.6323
no test failed
```
